# Why a longer median lifetime can hide more early failures

Two gate stacks are being compared for a transistor process. Capacitors of each kind, all of the same area, are held at the same raised voltage and temperature until their insulators break down. Half of the A capacitors have failed after 2000 s, and half of the B capacitors after 1000 s. Which stack should go into a chip that may lose no more than one part in ten thousand of its population in ten years?

The tempting answer is A. The median is a sound statistic: it uses a well-populated part of the data, and one odd capacitor hardly moves it. If A's lifetimes were B's lifetimes all multiplied by two, A would indeed be better at every stage of life. The belief is therefore right under a condition, namely that the two distributions differ only by a stretch of the time axis. The question is what happens when they also differ in shape.

## Two lines through two medians

Let $F(t)$ be the fraction failed by time $t$, and $S=1-F$ the fraction surviving. Suppose that each stack has a single failure mode with a Weibull distribution,

$$F(t)=1-\exp\left[-(t/\eta)^{\beta}\right],$$

where $\eta$ is a time scale and $\beta>0$ is the Weibull slope. At the median $m$ we have $F=1/2$, so $(m/\eta)^\beta=\ln 2$ and $\eta=m(\ln 2)^{-1/\beta}$. Putting this back gives

$$F(t)=1-\exp\left[-\ln 2\,(t/m)^{\beta}\right].$$

It is convenient to replace $F$ by the quantity

$$y=-\ln(1-F)=\ln 2\,(t/m)^\beta .$$

It rises from zero to infinity as $F$ rises from zero to one, and for rare failures $y\approx F$. Taking the logarithm gives

$$\ln y=\ln(\ln 2)+\beta(\ln t-\ln m).$$

A plot of $\ln y$ against $\ln t$ is a straight line of slope $\beta$. The median fixes one point on that line, and leaves its slope free. Early failures lie far down the line, where the slope matters most.

Solving for the time at which a given $y$ is reached gives the percentile life,

$$t(y)=m\,(y/\ln 2)^{1/\beta}.$$

Write this for A and for B, divide, and take the logarithm. With $R=m_A/m_B>1$,

$$\ln\frac{t_A(y)}{t_B(y)}=\ln R+\left(\frac1{\beta_A}-\frac1{\beta_B}\right)\ln\frac{y}{\ln 2}.$$

Below the median $y<\ln 2$, so the last logarithm is negative. Three cases follow.

If $\beta_A=\beta_B$, the second term vanishes and $t_A/t_B=R$ at every percentile. The median then ranks the whole distribution.

If $\beta_A>\beta_B$, the bracket is negative. Its product with the negative logarithm is positive, and A's advantage grows towards low percentiles. The curves cross above the median.

If $\beta_A<\beta_B$, the bracket is positive. The second term falls without limit as $y\to0$, so it must at some point cancel $\ln R$. Below that point A fails first. The right-hand side is linear in $\ln y$, so there is one crossing and no more.

Within this model, then, the stack with the longer median has more early failures below some percentile under 50 % if and only if its slope is the smaller. The same ranking holds whether we compare times at a fixed percentile or failures at a fixed time. Both curves $F(t)$ rise steadily, so if A reaches a given fraction sooner, then A has passed that fraction when B arrives at it.

## Where the ranking turns over

Set the logarithm of the ratio to zero and call the solution $y_x$:

$$\ln\frac{y_x}{\ln 2}=-\frac{\ln R}{1/\beta_A-1/\beta_B}.$$

Since $1/\beta_A-1/\beta_B=(\beta_B-\beta_A)/(\beta_A\beta_B)$, this is

$$y_x=\ln 2\;R^{-\beta_A\beta_B/(\beta_B-\beta_A)},\qquad F_x=1-e^{-y_x}.$$

The crossing time follows from $t_x=m_A(y_x/\ln 2)^{1/\beta_A}$. Dividing the exponent of $R$ by $\beta_A$ gives

$$t_x=m_A\,R^{-\beta_B/(\beta_B-\beta_A)}.$$

The limits are instructive. As $R\to1$ the crossing moves up to the median itself. As $\beta_B\to\beta_A$ from above, the exponent grows without bound and $F_x\to0$: the reversal still exists, but at percentiles too low to matter for a given product. As $\beta_B\to\infty$, all B devices fail together at $m_B$, and $t_x\to m_A/R=m_B$. Every A device that fails before $m_B$ is then an early failure that B would not have had.

Now take $\beta_A=1.2$ and $\beta_B=2.4$ with the medians above, so $R=2$. The exponent in $y_x$ is $1.2\times2.4/1.2=2.4$, and that in $t_x$ is $2.4/1.2=2$. Hence

$$y_x=0.693\times2^{-2.4}=0.131,\qquad F_x=12.3\,\%,$$

$$t_x=2000\ \mathrm{s}\times2^{-2}=500\ \mathrm{s}.$$

Before 500 s more A capacitors than B capacitors have failed; afterwards it is the other way round.

| Capacitors at stress | A | B |
|---|---:|---:|
| Median life | 2000 s | 1000 s |
| Mean life | 2553 s | 1033 s |
| Failed by 1000 s, per 1000 | 260 | 500 |
| Failed by 100 s, per 1000 | 18.9 | 2.8 |
| Life at 1 % failed | 58.7 s | 171 s |
| Life at 0.01 % failed | 1.26 s | 25.1 s |

The last row can be checked by hand. For $F=10^{-4}$ we may put $y=10^{-4}$, so $t_A=2000\,(10^{-4}/0.693)^{1/1.2}=1.26$ s and $t_B=1000\,(10^{-4}/0.693)^{1/2.4}=25.1$ s. B lasts about twenty times longer at this percentile, although its median is half as long. With the slopes held fixed, A's median would have to be about forty times B's, not twice, to draw level there.

The mean does not rescue the argument. It is the area under the survival curve. With $u=(t/\eta)^\beta$, so that $dt=(\eta/\beta)u^{1/\beta-1}du$,

$$\int_0^\infty S\,dt=\frac{\eta}{\beta}\int_0^\infty u^{1/\beta-1}e^{-u}\,du=\eta\,\Gamma\!\left(1+\frac1\beta\right).$$

The last step uses $\Gamma(1+x)=x\Gamma(x)$ with $x=1/\beta$. The long-lived half of the A population raises this average, and so A wins on the mean as well.

## Why two stacks may have different slopes

A simple picture of breakdown shows that the slope can have a physical cause. Divide the insulator into $N$ independent columns of small cells. A cell becomes conducting when a trap is created in it, and the device fails when one whole column conducts. Suppose that $n$ cells in each column are still free of traps at the start, and that a cell has filled by time $t$ with probability

$$q=1-\exp[-(t/\tau)^s]\approx(t/\tau)^s,$$

where the approximation holds for low filling. A column conducts with probability $q^n$, and the device survives if none does:

$$S=(1-q^n)^N,\qquad y=-N\ln(1-q^n)\approx Nq^n\approx N(t/\tau)^{sn}.$$

Comparison with $y\propto t^\beta$ gives $\beta=sn$. The fewer traps are missing, the smaller the slope. If one trap is enough, a single unlucky event ends the life of the device; if four must line up, early failure needs a rarer coincidence.

For the example, let both stacks have 1 nm of SiO2 under 2 nm of high-k film, with cells of 0.5 nm and $s=0.6$. In A the high-k film is already bridged by traps, so only the two cells of the SiO2 layer must fill: $\beta_A=0.6\times2=1.2$. In B half of the high-k thickness is still sound in every column, so four must fill: $\beta_B=0.6\times4=2.4$. The even arrangement matters. If half of the high-k cells were trapped at random instead, some columns would have only their two SiO2 cells left, and these would pull B's slope down to about 1.2 as well. A capacitor of 100 µm² has $N=4\times10^8$ columns. Setting $N(t/\tau)^{sn}=\ln 2$ gives a filling $(\ln 2/N)^{1/n}$ at the median, which is 0.0042 % in A and 0.65 % in B. The low-filling formula is therefore good: the exact $y$ of the cell model at the median of B lies 1.3 % below $\ln 2$, and that of A far less.

These fillings also reveal what the example supposes. A reaches its small filling only after 2000 s, while B reaches a much larger one in 1000 s, so A must create new traps far more slowly: its $\tau$ has to be about 9000 times that of B. If both created them at the same rate, then $q^2>q^4$ for every $q$ between zero and one, and A would be worse at all times. In this picture, with the same $s$ in both stacks, the deceptive case needs a stack that has one virtue, slow wear, and one vice, few steps left to failure.

## A chip is not a test capacitor

A chip has far more gate area than a capacitor. If $K$ equal areas fail independently and the first breakdown ends the life of the chip, then $S_{\rm chip}=S^K$. Taking $-\ln$ of both sides gives $y_{\rm chip}=Ky$. The median of the chip is reached when $K\ln 2\,(t/m)^\beta=\ln 2$, so

$$m_{\rm chip}=m\,K^{-1/\beta}.$$

A small slope is punished twice: it gives early failures in the capacitor, and it makes life fall faster with area. The crossing time does not move, because if $S_A=S_B$ at $t_x$, then $S_A^K=S_B^K$ there too. But the percentile at that time rises, from $y_x$ to $Ky_x$. When $Ky_x=\ln 2$ the crossing has reached the median, and for any larger area the medians themselves change order. Here this happens at $K=2^{2.4}$, an area of 528 µm².

For a chip with 0.01 cm² of gate area, $K=10^4$. Its median life at stress is 0.93 s in A and 21.5 s in B. The capacitor's median ranking is already reversed in the chip's own median, before any low percentile is considered.

The target of 100 ppm for the chip corresponds to $y=10^{-4}/10^4=10^{-8}$ for one capacitor area. Therefore

$$t_A=2000\ \mathrm{s}\left(\frac{10^{-8}}{0.693}\right)^{1/1.2}=5.8\times10^{-4}\ \mathrm{s},$$

$$t_B=1000\ \mathrm{s}\left(\frac{10^{-8}}{0.693}\right)^{1/2.4}=0.54\ \mathrm{s}.$$

The ratio is 925 in favour of B. These times are not read from the capacitor data directly; they are extrapolations along the two straight lines.

To reach use conditions, assume that life varies as $V^{-35}$, with the temperature kept at 125 °C and the slopes unchanged. Going from 1.8 V to 1.0 V multiplies every time by $1.8^{35}=8.6\times10^8$. A common factor multiplies both medians, leaves $R$ alone, and so leaves the crossing percentile alone. The 100 ppm lives become 0.016 years, about six days, for A and 14.7 years for B. After ten years the failed fraction is about 20 % for A and 39 ppm for B. The stack with twice the median life in the test misses the target by a wide margin, and the other meets it on these nominal numbers.

## How much of this survives outside the model

The parameters are round values in the rough regime of thin SiO2-based gate stacks. Slopes of about one to two are typical of such thin insulators, so B's 2.4 is on the high side, and a voltage exponent of a few tens is usual. With relative permittivities of 3.9 and 20, the field in the SiO2 layer is $V/(1+2\times3.9/20)$ per nm, or 12.9 MV/cm at stress and 7.2 MV/cm at use. This takes both layers as sound insulators and neglects voltage drops in the electrodes. Where the high-k film of A is truly bridged, more of the voltage falls on the SiO2, which would speed up wear in A. The slow wear given to A thus runs against the expected trend. The cell picture shows how slopes can differ, not that a real pair of stacks would behave like A and B.

Two conclusions have to be kept apart: that B outlasts A at 100 ppm, and that B lasts ten years. As long as each stack follows a single Weibull line down to the target and both share the same acceleration, the first holds with a wide margin for these numbers; the second does not.

The voltage law alone can change B's life by two orders of magnitude. Suppose that life falls exponentially with voltage instead, with the same logarithmic slope at 1.8 V, namely $35/1.8$ per volt. The acceleration factor is then $\exp[(35/1.8)\times0.8]$, which is 151 times smaller than that of the power law. B's 100 ppm life drops from 14.7 to 0.10 years. The ranking is untouched, since A is cut by the same factor. To undo the ranking, the stacks would need unequal acceleration. Under the power law, A's exponent would have to exceed B's by $\ln925/\ln1.8=11.6$, a third of 35. Unequal acceleration of this order is not out of reach. Suppose that life falls exponentially with the field in the SiO2, at the same rate per MV/cm in both stacks, and that the high-k film of A is fully bridged. A's field is then 1.39 times larger, 18 MV/cm at stress, and its acceleration exceeds B's by $\exp[0.39\times(35/1.8)\times0.8]\approx430$. B's lead shrinks from 925 to about 2.

Temperature acts in the same way. For an assumed activation energy of 0.6 eV, use at 85 °C instead of 125 °C lengthens both lives sevenfold, which still leaves A far short of ten years. A mismatch of 0.1 eV between the stacks changes their ratio by a factor of 1.4, against the 925 that would be needed.

Defects may also cluster, so that some devices are worse than others throughout. Let each device, capacitor or chip, have its own rate factor $g$ with probability density $e^{-g}$, whose mean is one. Its survival averages to

$$\int_0^\infty e^{-g}e^{-gy}\,dg=\frac1{1+y}.$$

The median now lies at $y=1$ instead of $\ln 2$, while rare failures still have $F\approx y$. With the measured medians and the exponents $\beta$ held fixed, the 100 ppm lives are multiplied by $(\ln 2)^{1/\beta}$, which is 0.74 for A and 0.86 for B. The correction is modest only because $\beta$ is held fixed. Clustering also spreads the measured lifetimes, so a Weibull slope fitted to clustered data lies below $\beta$. Extrapolating with that fitted slope would, in this model, typically make the chip's 100 ppm lives too short by a factor of ten or more. If only one stack is clustered, this can undo the ranking. A maximum-likelihood fit to 100 such devices typically returns about $0.54\beta$. Were A's 1.2 such a fit, its true $\beta$ would be near 2.2 and its chip life at 100 ppm about 0.5 s at stress, level with B's 0.54 s.

A second failure mode is more serious. Particles or local thin spots can kill a few devices early, and a single Weibull line does not contain them. B's intrinsic wear uses 39 of its 100 ppm in ten years. The remaining 61 ppm, divided by 0.01 cm², allow 0.006 killing defects per cm². If there are more, B as given here fails its target, and even a line with negligible wear would allow only 0.01 per cm². A steep main population gives no protection against a small weak one.

Finally, the slopes must be estimated. In 2000 simulated studies, each fitting 100 capacitors of each stack by maximum likelihood, the extrapolated 100 ppm life scattered by a one-sigma factor of 3.4 for A and 1.9 for B. None of the studies ranked A above B. Yet 25 % of them put B below ten years, even with the voltage law taken as known. If both stacks are truly Weibull, a hundred capacitors settle the comparison here, but they do not certify the lifetime.

One assumption works in the opposite direction. In real circuits a first, soft breakdown does not always stop operation, so the life of the circuit can exceed the time computed here. That gain has not been estimated.

The question to put to the stress data is therefore not which median is longer, but where the two fitted lines stand at the product's area and failure target. If the slopes are equal, and both stacks have one unclustered Weibull failure mode and the same acceleration, the median is a fair judge. Agreement within the errors of the fit is not enough by itself: at the chip's target $\ln(y/\ln 2)$ is about $-18$, so a difference of 0.04 in $1/\beta$ already cancels a twofold advantage in the median. If the stack with the longer median has the smaller slope, the target must be compared with $F_x$ after scaling to the area of the product. The computed values behind the example are listed in the numerical output below.

## Calculated quantities

```
A median at stress: 2000 s
A Weibull slope: 1.2
B median at stress: 1000 s
B Weibull slope: 2.4
Crossing time: 500 s
Crossing y: 0.1313
Crossing percentile: 12.31 %
A mean life: 2553 s
A failed by 100 s, per 1000: 18.86
A failed by 1000 s, per 1000: 260.4
A life at 1 % failed: 58.73 s
A life at 0.01 % failed: 1.26 s
B mean life: 1033 s
B failed by 100 s, per 1000: 2.756
B failed by 1000 s, per 1000: 500
B life at 1 % failed: 171.4 s
B life at 0.01 % failed: 25.1 s
Columns in a test capacitor: 4e+08
A trap filling at median: 0.00416 %
A error of y from filling: -0.0042 %
B trap filling at median: 0.645 %
B error of y from filling: -1.3 %
Area at which medians tie: 527.8 um2
Chip area / capacitor area: 1e+04
Voltage acceleration factor: 8.6e+08
A chip median at stress: 0.9283 s
A chip 100 ppm life, stress: 0.0005848 s
A chip 100 ppm life, use: 0.0159 years
A chips failed in 10 years: 2.04e+05 ppm
B chip median at stress: 21.54 s
B chip 100 ppm life, stress: 0.5408 s
B chip 100 ppm life, use: 14.7 years
B chips failed in 10 years: 39.4 ppm
B/A ratio of chip 100 ppm lives: 925
SiO2 field at stress: 12.9 MV/cm
SiO2 field at use: 7.19 MV/cm
Life cut by exponential V law: 151 times
B 100 ppm life, exponential V law: 0.098 years
Exponent excess of A to tie with B: 11.6
Life gain at 85 C for 0.6 eV: 7.05 times
Ratio change per 0.1 eV mismatch: 1.38 times
A life factor from clustering: 0.737
B life factor from clustering: 0.858
Extrinsic density B can bear: 0.0061 per cm2
A one-sigma factor of fitted life: 3.42
B one-sigma factor of fitted life: 1.87
Studies ranking A above B: 0 %
Studies putting B below 10 years: 25 %
```
